# Capacitive coupling through a window, with and without a slotted Faraday shield

**Premises and conventions.** I treat a planar coil as one equipotential plane carrying an rf voltage of amplitude $V$. Below it lie a gap $g$ of relative permittivity 1, a dielectric window of thickness $d$ and relative permittivity $\varepsilon$, a sheath of width $s$, and the plasma. The plasma is an rf equipotential, and I set its rf potential to zero. All symbols for potential and field below are rf amplitudes.

I take the fields as quasi-static and the layers as wide compared with their thickness. The sheath has a fixed edge, a steady space charge and no rf space charge, so its rf potential obeys Laplace's equation with relative permittivity 1.

The shield, where present, is a plane of infinitely thin grounded strips on the coil side of the window. "Grounded" means at the rf potential of the plasma. The strips repeat with period $p$ and leave long open slots of width $w<p$.

I want the voltage $V_{\rm sh}$ across the sheath in both cases.

## Problem 1. The sheath voltage without a shield

*Find the share of $V$ that falls across the sheath.*

**Solution.** No free rf charge sits on the layer boundaries, so the normal displacement is the same in all three layers. Let $E_g$, $E_q$, $E_s$ be the fields pointing from coil to plasma. Then

$$E_g=\varepsilon E_q=E_s .$$

The voltages add up to $V$:

$$V=gE_g+dE_q+sE_s=E_s\left(g+\frac d\varepsilon+s\right).$$

The sheath takes $sE_s$, hence

$$V_{\rm sh}^{(0)}=\frac{V\,s}{s+g+d/\varepsilon}.$$

The window counts as a vacuum layer of thickness $d/\varepsilon$. For later use I define the vacuum-equivalent distance from shield plane to plasma,

$$L=s+\frac d\varepsilon ,\qquad V_{\rm sh}^{(0)}=\frac{Vs}{g+L}.$$

## Problem 2. A potential that vanishes on the strips

*Put the shield at $z=0$, with a slot centred on $x=0$ and $z>0$ towards the coil. Find a harmonic function $f$, even in $z$, that is zero on the strips, has no normal derivative in the slots, and grows as $K|z|$ far away.*

**Solution.** I work at $z>0$ and reflect the result afterwards. With $\alpha=\pi w/(2p)$ I map

$$t=\frac{\cos[\pi(x+iz)/p]}{\cos\alpha},\qquad f=\frac{Kp}{\pi}\,\mathrm{Re}\,\mathrm{arccosh}\,t .$$

The branch is the one with $\mathrm{Re}\,\mathrm{arccosh}\,t\ge 0$. The real part of an analytic function is harmonic, so the boundary conditions remain to be checked at $z=0$.

- On a strip $|\cos(\pi x/p)|<\cos\alpha$. Then $t$ is real with $|t|<1$, $\mathrm{arccosh}\,t$ is purely imaginary, and $f=0$.
- In a slot $t$ is real with $|t|>1$. The imaginary part of $\mathrm{arccosh}\,t$ is then constant along $x$. By the Cauchy–Riemann equations the $z$-derivative of the real part vanishes, so $\partial f/\partial z=0$.

The even reflection is therefore smooth across the slots. Across the strips its slope jumps, and that jump is the strip charge.

The growth at large $|z|$ is the subject of the next problem, which also fixes the constant that comes with it.

## Problem 3. The constant offset and the ripple

*Expand $f$ far from the shield.*

**Solution.** I use the variable

$$q=e^{2\pi i(x+iz)/p},\qquad |q|=e^{-2\pi z/p}.$$

Since $\cos[\pi(x+iz)/p]=q^{-1/2}(1+q)/2$, the identity $\mathrm{arccosh}\,t=\ln(t+\sqrt{t^2-1})$ gives

$$\mathrm{arccosh}\,t=-\tfrac12\ln q+H(q),$$

$$H(q)=\ln\frac{1+q+\sqrt{(1+q)^2-4q\cos^2\alpha}}{2\cos\alpha}.$$

The square root has its zeros at $q=e^{\pm2i\alpha}$, which are the slot edges, on the unit circle. So $H$ is analytic for $|q|<1$, and its Taylor series starts as

$$H(q)=\ln\sec\alpha+q\sin^2\alpha+\dots$$

The real part of $-\tfrac12\ln q$ is $\pi z/p$. Collecting terms and restoring evenness,

$$f=K|z|+\frac{Kp}{\pi}\left[\ln\sec\alpha+\sin^2\alpha\,\cos\frac{2\pi x}{p}\,e^{-2\pi|z|/p}+\dots\right].$$

This confirms the growth $K|z|$. The slots add a constant,

$$\varphi_g=\frac{Kp}{\pi}\ln\sec\frac{\pi w}{2p},$$

and a ripple whose leading term decays as $e^{-2\pi|z|/p}$. Every ripple term averages to zero over a period, so $\varphi_g$ is also the mean potential in the shield plane: zero on the strips, positive in the slots for $K>0$.

## Problem 4. Different fields on the two sides, with the window below

*Let the potential far above the shield rise as $E_1|z|$ and inside the window, far from the shield, as $E_2|z|$. Find $\varphi_g$ when the lower side has permittivity $\varepsilon$.*

**Solution.** For this step I let both half-spaces extend far enough for the ripple to die out, and I take the window as isotropic. I add to $f$ a piecewise linear part that is zero at $z=0$:

$$\varphi=f+Az\quad(z>0),\qquad \varphi=f+Bz\quad(z<0).$$

The strips stay at zero potential. In the slots $f$ has no normal derivative, so continuity of the normal displacement requires $A=\varepsilon B$. The slopes away from the shield are

$$E_1=K+A,\qquad E_2=K-B .$$

Eliminating $A$ and $B$ from $E_1-K=\varepsilon(K-E_2)$,

$$K=\frac{E_1+\varepsilon E_2}{1+\varepsilon}.$$

Hence

$$\varphi_g=b\,(E_1+\varepsilon E_2),\qquad b=\frac{p}{\pi(1+\varepsilon)}\ln\sec\frac{\pi w}{2p}.$$

I call $b$ the leak length. It holds all the shield geometry.

Two limits help me read it.

- For $\varepsilon=1$ and no field on the far side, $E_2=0$, the leaked potential is
$$\varphi_g=\frac{E_1p}{2\pi}\ln\sec\frac{\pi w}{2p}.$$
At the same $E_1$ and $E_2=0$, a window touching the strips multiplies this by $2/(1+\varepsilon)$.
- For $w/p\to0$, $\ln\sec\alpha\to\alpha^2/2$, so
$$b\to\frac{\pi w^2}{8p(1+\varepsilon)}.$$
At fixed period the leak length of narrow slots goes as the square of the slot width.

## Problem 5. The sheath voltage behind the shield

*Join the shield to the coil above and to the window, sheath and plasma below.*

**Solution.** I now drop the ripple at the coil plane and at the lower face of the window. Its size there is worked out in Problem 6. What remains is one-dimensional.

Above the shield the potential climbs from $\varphi_g$ to $V$:

$$V=\varphi_g+gE_1 .$$

Below, it runs from $\varphi_g$ to zero. The slope is $E_2$ in the window and $\varepsilon E_2$ in the sheath:

$$0=\varphi_g+E_2d+\varepsilon E_2s\quad\Rightarrow\quad \varepsilon E_2=-\frac{\varphi_g}{L}.$$

The field below thus has the opposite sign to $E_1$ and pulls the leaked potential down. Inserting it into the result of Problem 4,

$$\varphi_g=b\left(E_1-\frac{\varphi_g}{L}\right)\quad\Rightarrow\quad\varphi_g=\frac{bL}{b+L}\,E_1 .$$

With the coil condition this gives the field in the coil gap,

$$E_1=\frac{V}{g+bL/(b+L)} .$$

The sheath takes the fraction $s/L$ of $\varphi_g$:

$$V_{\rm sh}=\frac sL\,\varphi_g=\frac{s\,b\,V}{g(b+L)+bL}.$$

Dividing numerator and denominator by $b$,

$$\boxed{V_{\rm sh}=\frac{V\,s}{\,s+g+\dfrac d\varepsilon+\dfrac{gL}{b}\,}}$$

So the shield adds one length, $gL/b$, to the denominator of the unshielded divider. The screening factor is

$$S=\frac{V_{\rm sh}^{(0)}}{V_{\rm sh}}=1+\frac{gL}{b\,(g+L)} .$$

For $b\to\infty$ the added length vanishes and Problem 1 returns. For $b\to0$ the sheath voltage goes to zero in proportion to $b$.

The shield has a price in the coil gap. Since $bL/(b+L)<L$, the field $E_1$ exceeds its unshielded value $V/(g+L)$.

## Problem 6. A quartz window over an O₂ plasma

*The coil is at 2000 V amplitude and the quartz window is 1 cm thick and at 300 K. Compare the sheath voltages, then find the widest slots that keep the sheath below a chosen voltage.*

**Solution.** I take a window cut with its $c$ axis along the normal. The compiled static dielectric constant of quartz parallel to $c$ is 4.6368 (Crystal data cards). I assume that this value also holds at the drive frequency and in the plane of the window, which makes the window isotropic as Problem 4 requires.

The other lengths are assumed parameters of the model:

| Quantity | Assumed value |
|---|---|
| coil gap $g$ | 5 mm |
| sheath width $s$ in the O₂ plasma | 0.5 mm |
| shield period $p$ | 4 mm |
| slot width $w$ | 1 mm |

The gas enters the formula through $s$. I keep the same $s$ with and without the shield, so that the comparison isolates the shield.

**Without the shield.** The window counts as $d/\varepsilon=$ 2.16 mm of vacuum, and $L=$ 2.66 mm. The divider gives

$$V_{\rm sh}^{(0)}=\frac{Vs}{g+L},$$

which is 131 V.

**With the shield.** The leak length is $b=$ 0.0179 mm. The added length $gL/b$ is 743 mm, against $g+L=$ 7.66 mm. The results are:

| Quantity | No shield | Shield |
|---|---|---|
| sheath voltage (V) | 131 | 1.33 |
| field in coil gap (kV/m) | 261 | 399 |

The screening factor is $S=$ 98.0. The mean potential in the shield plane is $\varphi_g=$ 7.08 V, of which the sheath receives the fraction $s/L=$ 0.188.

**Ripple check.** By Problem 3 the leading ripple at distance $h$ from the shield, relative to $\varphi_g$, has amplitude

$$r(h)=\frac{\sin^2\alpha}{\ln\sec\alpha}\,e^{-2\pi h/p}.$$

At the coil plane, $h=g$, this is 7.2 × 10⁻⁴. At the lower face of the window, $h=d$, it is 2.8 × 10⁻⁷. Both lie below one thousandth, which supports dropping the ripple in Problem 5.

**The widest slots.** Suppose I allow an assumed sheath voltage of $V_t=$ 5 V. The leak length grows with $w$, and $V_{\rm sh}$ grows with $b$, so the limit on $V_{\rm sh}$ is a limit on $w$. Solving the boxed result for $b$,

$$b_t=\frac{gL}{Vs/V_t-(g+L)},$$

and inverting the definition of $b$,

$$w_t=\frac{2p}{\pi}\arccos\exp\left[-\frac{\pi(1+\varepsilon)b_t}{p}\right].$$

The numbers are $b_t=$ 0.0691 mm and $w_t=$ 1.89 mm. The slots may then take up the fraction $w_t/p=$ 0.473 of the shield plane. The relative ripple at the coil plane is 5.8 × 10⁻⁴ for these slots, again below one thousandth.

Within this model, the shield with 1 mm slots lowers the sheath voltage from 131 V to 1.33 V, and slots up to 1.89 mm wide keep it at or below 5 V.